# How a small field raises a first-order ferroelectric transition temperature: verification in Python

```python
"""Field shift of a first-order ferroelectric transition.

Result under test: dTc/dE = 2/(a0*P0) for a small field E, where
  f(P,T) = a0*(T-T0)*P^2/2 + b*P^4/4 + c*P^6/6   (free energy density, b < 0)
  P0 = polarization jump at the zero-field transition temperature Tc.
Coexistence is found directly: two stationary states of f - E*P with equal
energy. The Clausius-Clapeyron relation is not used in that search.
SI units inside; printed values in K, MV/cm, uC/cm2, nm, eV.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_B, e as q_e
from scipy.optimize import root, brentq, minimize_scalar

# Round model parameters, roughly typical of hafnia-zirconia films
a0 = 1.0e7          # m/(F K)
T0, Tc = 150.0, 400.0   # K
P0 = 0.15           # C/m2
A = a0 * (Tc - T0)  # inverse susceptibility of the nonpolar phase at Tc
b = -4 * A / P0**2
c = 3 * A / P0**4
E_scale = A * P0
MV = 1.0e8          # V/m in one MV/cm


def free_energy(P, T, b_rate=0.0, g=0.0):
    """b_rate = db/dT; g = coefficient of an added P^8/8 term."""
    b_now = b + b_rate * (T - Tc)
    return (a0 * (T - T0) * P**2 / 2 + b_now * P**4 / 4
            + c * P**6 / 6 + g * P**8 / 8)


def transition(gibbs, guess=(0.01, 1.05, 1.05)):
    """Return P1, P2, T of two stationary states with equal energy."""
    def residual(u):
        P1, P2 = float(u[0]) * P0, float(u[1]) * P0
        T = T0 + float(u[2]) * (Tc - T0)

        def slope(P):  # complex-step derivative of the energy itself
            return gibbs(P + 1e-30j, T).imag / 1e-30
        return [slope(P1) / E_scale, slope(P2) / E_scale,
                (gibbs(P2, T) - gibbs(P1, T)) / (E_scale * P0)]
    sol = root(residual, guess, tol=1e-14)
    assert np.max(np.abs(residual(sol.x))) < 1e-11
    assert sol.x[1] - sol.x[0] > 0.05   # two distinct phases
    return sol.x[0] * P0, sol.x[1] * P0, T0 + sol.x[2] * (Tc - T0)


def in_field(E, **terms):
    return lambda P, T: free_energy(P, T, **terms) - E * P


def follow_line(E):
    """Coexistence at field E, reached in small steps from zero field."""
    guess = (0.01, 1.05, 1.05)
    for field in np.linspace(0.0, E, 41):
        P1, P2, T = transition(in_field(field), guess)
        guess = (P1 / P0, P2 / P0, (T - T0) / (Tc - T0))
    return P1, P2, T


def initial_rate(temperature, h):
    """One-sided first derivative at zero, second-order accurate in h."""
    return (-3 * temperature(0.0) + 4 * temperature(h)
            - temperature(2 * h)) / (2 * h)


# Zero-field transition and the initial rate
P1z, P2z, Tz = transition(in_field(0.0))
assert abs(P1z) < 1e-9 and np.isclose(P2z, P0, rtol=1e-8)
assert np.isclose(Tz, Tc, rtol=1e-9)
h = 1.0e5
rate = 2 / (a0 * P0)
rate_num = initial_rate(lambda E: transition(in_field(E))[2], h)
assert np.isclose(rate_num, rate, rtol=1e-5)


# Entropy jump from temperature derivatives of minimized energies
def entropy_jump(E, P1, P2, T, dT=0.1):
    def branch_min(P, temp):
        return minimize_scalar(lambda x: in_field(E)(x, temp),
                               bounds=(P - 0.02, P + 0.02), method="bounded",
                               options={"xatol": 1e-10}).fun
    S = [-(branch_min(P, T + dT) - branch_min(P, T - dT)) / (2 * dT)
         for P in (P1, P2)]
    return S[1] - S[0]


dS = -a0 * P0**2 / 2
dS_num = entropy_jump(0.0, P1z, P2z, Tz)
assert np.isclose(dS_num, dS, rtol=1e-4)
latent = -Tc * dS_num

# Clausius-Clapeyron and its Landau form at a field that is not small
E_big = 1.0 * MV
P1b, P2b, Tb = follow_line(E_big)
near = (P1b / P0, P2b / P0, (Tb - T0) / (Tc - T0))
rate_big = (transition(in_field(E_big + h), near)[2]
            - transition(in_field(E_big - h), near)[2]) / (2 * h)
dS_big = entropy_jump(E_big, P1b, P2b, Tb)
assert np.isclose(rate_big, -(P2b - P1b) / dS_big, rtol=1e-4)
assert np.isclose(rate_big, 2 / (a0 * (P1b + P2b)), rtol=1e-5)

# Leading curvature of the line
E_small = 1e-3 * E_scale
bend = transition(in_field(E_small))[2] - Tc - rate * E_small
assert np.isclose(bend, -3 * E_small**2 / (4 * a0 * A * P0**2), rtol=0.01)

# With an added P^8 term the rate changes only through the polarization jump
g8 = A / P0**6
start8 = (0.0, 0.9, 0.85)
P_jump8 = transition(in_field(0.0, g=g8), start8)[1]
rate8 = initial_rate(lambda E: transition(in_field(E, g=g8), start8)[2], h)
assert abs(P_jump8 / P0 - 1) > 0.05
assert np.isclose(rate8, 2 / (a0 * P_jump8), rtol=1e-5)

# Quartic coefficient that varies with temperature
beta = 5e-4                     # 1/K, assumed fractional decrease of |b| on heating
b_rate = beta * abs(b)
rate_b = initial_rate(
    lambda E: transition(in_field(E, b_rate=b_rate))[2], h)
assert np.isclose(rate_b, rate / (1 + b_rate * P0**2 / (2 * a0)), rtol=1e-5)


# Stable states with P >= 0, counted from the roots of the equation of state
def stable_count(E, T):
    a = a0 * (T - T0)
    r = np.roots(np.array([c * P0**5, 0, b * P0**3, 0, a * P0, -E]) / E_scale)
    x = r[np.abs(r.imag) < 1e-9].real * P0
    x = x[x > 0]
    return int(np.sum(a + 3 * b * x**2 + 5 * c * x**4 > 0))


# End of the coexistence line
P_end = P0 * np.sqrt(0.4)
T_end = T0 + 2.4 * (Tc - T0)
E_end = a0 * (T_end - T0) * P_end + b * P_end**3 + c * P_end**5
scan = np.arange(T_end - 50, T_end + 50, 0.25)
assert max(stable_count(0.95 * E_end, T) for T in scan) == 2
assert max(stable_count(1.05 * E_end, T) for T in scan) == 1


# Limits of metastability: zero curvature of the energy at field E
def stability_limit(E, low, high):
    P = brentq(lambda x: -2 * b * x**3 - 4 * c * x**5 - E, low, high,
               xtol=1e-15)
    return P, T0 + (-3 * b * P**2 - 5 * c * P**4) / a0


E_use = 0.2 * MV
P_heat0, T_heat0 = stability_limit(0.0, P_end, P0)
T_heat = stability_limit(E_use, P_end, P0)[1]
T_cool = stability_limit(E_use, 0.0, P_end)[1]
for inside, outside in ((T_heat - 0.5, T_heat + 0.5),
                        (T_cool + 0.5, T_cool - 0.5)):
    assert stable_count(E_use, inside) == 2
    assert stable_count(E_use, outside) == 1
rate_heat = initial_rate(lambda E: stability_limit(E, P_end, P0)[1], h)
assert np.isclose(P_heat0, P0 * np.sqrt(2 / 3), rtol=1e-8)
assert np.isclose(rate_heat, 1 / (a0 * P_heat0), rtol=1e-4)

# Uniform film in series with an ideally insulating nonpolar interface layer,
# no free charge between them, at fixed voltage
d, d_i, eps_i = 10e-9, 0.5e-9, 20.0
d_eff = d + d_i / eps_i


def capacitor(V):
    def enthalpy(P, T):  # per volume of film, fields from Gauss and voltage
        E = (V - P * d_i / (epsilon_0 * eps_i)) / d_eff
        E_i = (V - E * d) / d_i
        return (free_energy(P, T) - E * P - epsilon_0 * E**2 / 2
                - epsilon_0 * eps_i * E_i**2 / 2 * d_i / d)
    return enthalpy


kappa = d_i / (epsilon_0 * eps_i * d_eff)
T_layer = transition(capacitor(0.0))[2]
rate_V = initial_rate(lambda V: transition(capacitor(V))[2], h * d)
assert np.isclose(T_layer - Tc, -kappa / a0, rtol=1e-6)
assert np.isclose(rate_V * d_eff, rate, rtol=1e-5)

# Barrier between the two phases at Tc
barrier = -minimize_scalar(lambda P: -free_energy(P, Tc), bounds=(0, P0),
                           method="bounded").fun
assert np.isclose(barrier, 2 * A * P0**2 / 27, rtol=1e-6)
grain = 1000e-27                # m3, a cube of side 10 nm
heat_capacity = 2.7e6           # J/(m3 K), rough
E_break = 4.0 * MV              # rough breakdown field, its decrease on heating ignored

print(f"a0 = {a0:.1e} m/(F K); T0 = {T0:.0f} K; Tc = {Tc:.0f} K")
print(f"polarization jump P0 = {P0*100:.1f} uC/cm2")
print(f"b = {b:.3e} J m5/C4; c = {c:.3e} J m9/C6")
print(f"A = a0(Tc-T0) = {A:.2e} m/F")
print(f"nonpolar susceptibility 1/(eps0 A) = {1/(epsilon_0*A):.1f}")
print(f"field scale A*P0 = {E_scale/MV:.2f} MV/cm")
print(f"rate 2/(a0 P0) = {rate*MV:.2f} K per MV/cm")
print(f"same rate in SI = {rate:.4e} K m/V")
print(f"rate from numerical coexistence = {rate_num*MV:.2f} K per MV/cm")
print(f"entropy jump, numerical = {dS_num/1e6:.4f} J/(cm3 K)")
print(f"latent heat at Tc = {latent/1e6:.2f} J/cm3")
for F in (0.2, 0.5, 1.0, 2.0):
    T_line = follow_line(F * MV)[2]
    quad = rate * F * MV - 3 * (F * MV)**2 / (4 * a0 * A * P0**2)
    print(f"E = {F:.1f} MV/cm: shift = {T_line-Tc:.2f} K; linear law "
          f"{rate*F*MV:.2f} K; with curvature {quad:.2f} K")
print(f"at 1 MV/cm: P1 = {P1b*100:.2f}, P2 = {P2b*100:.2f} uC/cm2")
print(f"at 1 MV/cm: local rate = {rate_big*MV:.2f} K per MV/cm")
print(f"line ends at E = {E_end/MV:.2f} MV/cm, T = {T_end:.0f} K")
print(f"P at the end of the line = {P_end*100:.2f} uC/cm2")
print(f"with P^8 term: jump = {P_jump8*100:.2f} uC/cm2")
print(f"with P^8 term: rate = {rate8*MV:.2f} K per MV/cm")
print("Neglected effects")
print(f"heating limit at E = 0: {T_heat0:.1f} K; cooling limit {T0:.1f} K")
print(f"heating limit at 0.2 MV/cm = {T_heat:.1f} K")
print(f"cooling limit at 0.2 MV/cm = {T_cool:.1f} K")
print(f"initial rate of heating limit = {rate_heat*MV:.2f} K per MV/cm")
print(f"assumed fractional decrease of |b| on heating = {beta:.1e} 1/K")
print(f"rate with drifting b = {rate_b*MV:.2f} K per MV/cm")
print(f"film {d*1e9:.0f} nm; layer {d_i*1e9:.1f} nm, permittivity {eps_i:.0f}")
print(f"Tc shift by interface layer = {T_layer-Tc:.2f} K")
print(f"rate with layer, field V/d_eff = {rate_V*d_eff*MV:.2f} K per MV/cm")
print(f"rate, axis tilted 45 deg = {rate*MV*np.cos(np.pi/4):.2f} K per MV/cm")
print(f"rough heat capacity = {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"adiabatic self-heating = {latent/heat_capacity:.1f} K")
print(f"barrier at Tc = {barrier/1e6:.3f} J/cm3")
print(f"barrier of a 10 nm cube = {barrier*grain/q_e:.1f} eV")
print(f"kT at Tc = {k_B*Tc/q_e:.4f} eV")
print(f"rough breakdown field = {E_break/MV:.1f} MV/cm")
print(f"line end / breakdown field = {E_end/E_break:.2f}")
print("all tests passed")
```

It prints:

```
a0 = 1.0e+07 m/(F K); T0 = 150 K; Tc = 400 K
polarization jump P0 = 15.0 uC/cm2
b = -4.444e+11 J m5/C4; c = 1.481e+13 J m9/C6
A = a0(Tc-T0) = 2.50e+09 m/F
nonpolar susceptibility 1/(eps0 A) = 45.2
field scale A*P0 = 3.75 MV/cm
rate 2/(a0 P0) = 133.33 K per MV/cm
same rate in SI = 1.3333e-06 K m/V
rate from numerical coexistence = 133.33 K per MV/cm
entropy jump, numerical = -0.1125 J/(cm3 K)
latent heat at Tc = 45.00 J/cm3
E = 0.2 MV/cm: shift = 26.19 K; linear law 26.67 K; with curvature 26.13 K
E = 0.5 MV/cm: shift = 64.03 K; linear law 66.67 K; with curvature 63.33 K
E = 1.0 MV/cm: shift = 124.38 K; linear law 133.33 K; with curvature 120.00 K
E = 2.0 MV/cm: shift = 238.33 K; linear law 266.67 K; with curvature 213.33 K
at 1 MV/cm: P1 = 2.97, P2 = 13.98 uC/cm2
at 1 MV/cm: local rate = 117.98 K per MV/cm
line ends at E = 3.04 MV/cm, T = 750 K
P at the end of the line = 9.49 uC/cm2
with P^8 term: jump = 13.20 uC/cm2
with P^8 term: rate = 151.47 K per MV/cm
Neglected effects
heating limit at E = 0: 483.3 K; cooling limit 150.0 K
heating limit at 0.2 MV/cm = 499.7 K
cooling limit at 0.2 MV/cm = 255.3 K
initial rate of heating limit = 81.65 K per MV/cm
assumed fractional decrease of |b| on heating = 5.0e-04 1/K
rate with drifting b = 106.67 K per MV/cm
film 10 nm; layer 0.5 nm, permittivity 20
Tc shift by interface layer = -28.16 K
rate with layer, field V/d_eff = 133.33 K per MV/cm
rate, axis tilted 45 deg = 94.28 K per MV/cm
rough heat capacity = 2.7 J/(cm3 K)
adiabatic self-heating = 16.7 K
barrier at Tc = 4.167 J/cm3
barrier of a 10 nm cube = 26.0 eV
kT at Tc = 0.0345 eV
rough breakdown field = 4.0 MV/cm
line end / breakdown field = 0.76
all tests passed
```
